Coulomb phase shifts: a wrong boundary value at large l

The attempt below is wrong: it assumes that the Coulomb phase shifts vanish at large angular momentum l, whereas they grow as η ln l.

Premises

Two spinless point charges Z₁e and Z₂e, with reduced mass μ and relative speed v, move nonrelativistically in the unscreened potential Z₁Z₂e²/(4πε₀r), with no other force. Put k = μv/ħ, ρ = kr and η = Z₁Z₂e²/(4πε₀ħv), so that η is positive for repulsion. With primes denoting d/dρ, the radial equation is

u″ + [1 − 2η/ρ − l(l+1)/ρ²]u = 0.  (1)

Its regular solution F_l, taken positive near the origin and of unit amplitude at infinity, defines the phase shift σ_l through

F_l → sin φ_l,  φ_l = ρ − η ln 2ρ − lπ/2 + σ_l.  (2)

Write S_l = exp(2iσ_l). The setting is a beam of protons (Z₁ = 1) of laboratory energy 1 MeV on aluminium nuclei at rest (Z₂ = 13, mass 27 amu), with partial waves up to L = 50. Then η = 2.05 and k = 0.212 fm⁻¹.

The wrong attempt

For l ≥ 1, neighbouring Coulomb waves obey the ladder relation

√(l² + η²) F_l = (l²/ρ + η)F_(l−1) − l F′_(l−1).

At large ρ its right side becomes η sin φ_(l−1) − l cos φ_(l−1), which equals √(l² + η²) sin[φ_(l−1) − π/2 + arctan(η/l)]. Comparison with (2) fixes the phases, with multiples of 2π chosen so that

σ_l = σ_(l−1) + arctan(η/l).  (3)

One starting value is needed. The attempt argues that the centrifugal barrier keeps waves of high l away from the nucleus, and sets

σ_l = 0 for l ≥ L.  (W, wrong)

Call the resulting phases δ_l. Running (3) downward from L gives

δ_l = −Σ_(j=l+1)^L arctan(η/j).  (4, wrong as a phase shift)

By (W) the partial-wave series for the scattering amplitude ends at L:

g(θ) = (1/(2ik)) Σ_(l=0)^L (2l+1)[exp(2iδ_l) − 1] P_l(cos θ).

At θ = π, where P_l = (−1)^l, the sum can be done in closed form. Equation (3) implies (l+1−iη)S_(l+1) = (l+1+iη)S_l. With T_l = (l − iη)S_l, therefore,

T_(l+1) = (l+1+iη)S_l,  (2l+1)S_l = T_l + T_(l+1),  (5)

and the alternating sum telescopes:

Σ_(l=0)^L (−1)^l (2l+1)S_l = −iηS₀ + (−1)^L (L+1+iη)S_L.

Equations (3) and (4) give exp(2iδ_l) = S_l/S_L, and the sum of (−1)^l (2l+1) up to L is (−1)^L (L+1). Hence

g(π) = (η/(2k))[(−1)^L − exp(2iδ₀)].  (6, wrong as the amplitude)

The wrong answer is an s-wave phase of −7.89 rad and a backward cross section |g(π)|² = 94.1 fm²/sr in the centre-of-mass frame.

The symptom

If (W) were a valid approximation, the answer would settle down as L increases. Rutherford's law gives the backward cross section (η/(2k))², and by (6) the ratio of |g(π)|² to it is

R = 4 sin²δ₀ for even L,  R = 4 cos²δ₀ for odd L.  (7)

L | δ₀ (rad) | R
49 | -7.849 | 1.1 × 10⁻⁴
50 | -7.890 | 3.99
100 | -9.303 | 0.0587
200 | -10.722 | 3.71

Between the first two rows, one extra partial wave takes the cross section from almost zero to almost four times Rutherford's value. A larger L is no cure. Since arctan(η/j) behaves as η/j, the sum (4) diverges like the harmonic series, and each doubling of a large L lowers δ₀ by an amount approaching η ln 2 = 1.42 rad. Thus δ₀ falls without bound in steps that shrink to zero, and R keeps sweeping the interval from 0 to 4. Neither the phase nor the cross section has a limit.

The faulty line

The fault is (W). Equation (3) shows that the differences σ_l − σ_(l−1) tend to zero, but their sum diverges, so no starting value can make σ_l tend to zero.

The barrier keeps the wave away from small r, but the Coulomb potential also acts beyond the barrier. In the WKB approximation, with λ = l + ½, the local wave number in units of k is √(1 − 2η/ρ − λ²/ρ²). Its term of first order in η is −η/√(ρ² − λ²), which contributes the phase

−η ∫_λ^ρ dx/√(x² − λ²) = −η arcosh(ρ/λ) → −η ln 2ρ + η ln λ.

The first term is the logarithm already displayed in (2). The second belongs to σ_l and grows with l.

The mended derivation

The starting value must come from regularity at the origin. Substituting u = ρ^(l+1) exp(iρ) w(z), with z = −2iρ, turns (1) into Kummer's equation

z d²w/dz² + (b − z) dw/dz − aw = 0,  a = l + 1 + iη,  b = 2l + 2.

The solution regular at z = 0 is M(a, b, z), so

F_l = C_l ρ^(l+1) exp(iρ) M(a, b, −2iρ).

For large ρ at fixed l and η, with principal values of the powers, the leading terms are

M(a, b, z) ≈ Γ(b)[exp(z) z^(a−b)/Γ(a) + (−z)^(−a)/Γ(b−a)].

For real η, b − a is the complex conjugate of a, and after multiplication by exp(iρ) the two terms in the bracket are conjugates of each other. Since −z = 2ρ exp(iπ/2), the second becomes

−i (2ρ)^(−l−1) exp(πη/2) exp(iφ_l)/|Γ(a)|,

with σ_l = arg Γ(a) in φ_l. Adding its conjugate produces 2 sin φ_l. Equation (2) follows, with

C_l = 2^l exp(−πη/2)|Γ(l+1+iη)|/(2l+1)!,

exp(2iσ_l) = Γ(l+1+iη)/Γ(l+1−iη).  (8)

Choose the branch σ_l = Im ln Γ(l+1+iη) that is continuous in η and zero at η = 0. The identity Γ(l+1+iη) = (l+iη)Γ(l+iη) then reproduces (3), and Stirling's formula gives, at fixed η,

σ_l = η ln(l + ½) + O(1/l²).  (9)

The terms of the backward partial-wave series therefore do not tend to zero. Define the amplitude for θ ≠ 0 by the Abel limit

f(θ) = lim_(t→1⁻) (1/(2ik)) Σ_(l=0)^∞ (2l+1) t^l (S_l − 1) P_l(cos θ).

At θ = π the part containing −1 drops out, because Σ(2l+1)(−t)^l = (1−t)/(1+t)² tends to zero. For the rest, (5) gives

Σ (2l+1)(−t)^l S_l = T₀/t + (1 − 1/t)G(−t),

where G(y) = Σ T_l y^l = T₀ ₂F₁(1, 1+iη; −iη; y). This hypergeometric function is analytic at y = −1, so the limit is T₀ = −iηS₀, and

f(π) = −(η/(2k)) exp(2iσ₀).  (10)

Its squared modulus is Rutherford's value.

Equation (8) also yields the bound states for attraction. For an electron and a fixed nucleus of charge Ze, in atomic units, η = −Z/k. Continued to complex k, the numerator has poles where l + 1 + iη is zero or a negative integer, that is, at iη = −n with integer n ≥ l + 1; the denominator is finite there. At these points k = iZ/n. The incoming term, proportional to 1/Γ(a), vanishes, and the outgoing factor exp(ikr) becomes the decaying exp(−Zr/n). The energies are

E = k²/2 = −Z²/(2n²) hartree,  n ≥ l + 1.

The wrong phases give instead exp(2iδ_l) = Π_(j=l+1)^L (j − iη)/(j + iη). This finite product has poles for l + 1 ≤ n ≤ L and loses every level with n > L.

The size of the error

For the protons on aluminium, with L = 50 and all phases in radians:

l | σ_l from (8) | η ln(l + ½) | wrong δ_l
0 | 0.169 | -1.424 | -7.890
1 | 1.287 | 0.833 | -6.772
5 | 3.551 | 3.503 | -4.508
10 | 4.845 | 4.831 | -3.214
20 | 6.210 | 6.206 | -1.849
50 | 8.059 | 8.059 | 0

The phase that (W) set to zero is the largest in the table. Every δ_l up to L is too low by σ_L = 8.06 rad, which is a full turn plus 1.78 rad.

A common shift of all the phases would multiply (10) by a factor of unit modulus and leave the cross section unchanged. The error in the cross section comes from ending the series at L, as (6) and (10) show when combined:

g(π) = exp(−2iσ_L) f(π) + (−1)^L η/(2k).

The last term is an artefact of the cutoff, and its modulus equals that of the true amplitude for every L. At L = 50 the two terms add almost in phase. The attempt gives 94.1 fm²/sr where the point-Coulomb cross section is 23.6 fm²/sr, too large by a factor of 3.99.